# Logarithmic Imprint from Charge Injection over a Single Barrier, part 2

A ferroelectric capacitor held in one polarization state shows imprint: its hysteresis loop shifts along the voltage axis by $V_{\rm imp}$. In the model, a non-switching interface layer (thickness $d_i$, permittivity $\varepsilon_i$) lies between the first electrode and the ferroelectric film ($d_f$, $\varepsilon_f$, switchable polarization $P$). The second electrode touches the film. Formulas are in Gaussian units.

Charge crossing the layer collects at the boundary between layer and film, with areal density $\sigma$ and $\sigma(0)=0$. If $P>0$ is held, $\sigma$ is positive and electrons leave boundary sites for the electrode. If $P<0$ is held, electrons are injected and the signs reverse. With $V$ the potential of the first electrode minus that of the second, the layer and film fields are

$$E_i=\frac{4\pi(P-\sigma)+\varepsilon_fV/d_f}{S},\qquad E_f=(V-E_id_i)/d_f,$$

$$S=\varepsilon_i+\varepsilon_f\frac{d_i}{d_f},\qquad a=\frac{4\pi}{S},\qquad r=\frac{\varepsilon_fd_i}{\varepsilon_id_f}.$$

During the hold $V=0$ and $P$ is taken as constant, which requires $|E_f|$ to stay well below the coercive field. The shift is $V_{\rm imp}=-4\pi d_i\sigma/\varepsilon_i$, provided that $\sigma$ is frozen while the loop is read.

The injected current density $j=d\sigma/dt$ has a prefactor $j_0$ and a field scale $E_0$. The one-way current $j_0e^{E_i/E_0}$, with initial value $j(0)$, gives the logarithm

$$V_{\rm imp}(t)=-E_0d_i(1+r)\ln\left(1+\frac{t}{t_0}\right),\qquad t_0=\frac{E_0}{a\,j(0)}.$$

With the reverse current included, $j=2j_0\sinh(E_i/E_0)$ and

$$V_{\rm imp}=-E_0d_i(1+r)\left[u_0-\ln\coth\frac s2\right],$$

$$u_0=\frac{aP}{E_0},\qquad s=\frac t\tau+s_0,\qquad s_0=-\ln\tanh\frac{u_0}{2},\qquad \tau=\frac{E_0}{2aj_0}.$$

The logarithmic window runs from $t_0=2\tau e^{-u_0}$ to about $\tau$, so $\tau/t_0=e^{u_0}/2$. Relative to the ideal slope $E_0d_i(1+r)$ per unit of $\ln t$, the local slope is

$$\frac{t/\tau}{\sinh(t/\tau+s_0)} .$$

At late times $\sigma$ tends to $P$ and the shift to

$$V_{\rm imp}(\infty)=-\frac{4\pi d_i}{\varepsilon_i}P .$$

**Q.** So far $E_0$ is a fitted constant. Give me a mechanism with a single barrier.

**A.** Let an electron pass between the electrode and a site at the boundary, and let the surrounding lattice relax when the site's charge changes. Describe the lattice by one coordinate $q$, with equal parabolas before and after the transfer:

$$\mathcal E_1=\Lambda q^2,\qquad \mathcal E_2=\Lambda(q-1)^2-U,\qquad U=eE_id_i .$$

Here $\Lambda$ is the relaxation energy and $U$ is the work done by the layer field on one elementary charge $e$ crossing the layer. I assume that the two states have equal energy at zero field. The parabolas cross where $0=-2\Lambda q+\Lambda-U$, that is, at $q=(\Lambda-U)/2\Lambda$. The forward barrier is

$$W=\frac{(\Lambda-U)^2}{4\Lambda}=\frac\Lambda4-\frac U2+\frac{U^2}{4\Lambda}.$$

The reverse barrier is $W+U$. The difference of the two thermal rates is proportional to

$$e^{-W/k_BT}-e^{-(W+U)/k_BT}=e^{-\Lambda/4k_BT}\,e^{-U^2/4\Lambda k_BT}\;2\sinh\frac{U}{2k_BT}.$$

Neglecting the middle factor for now, comparison with $2j_0\sinh(E_i/E_0)$ gives

$$E_0=\frac{2k_BT}{e\,d_i}.$$

**Q.** The electron must also get through the layer.

**A.** It tunnels at the moment when the lattice brings the two states level. For a barrier of height $\varphi$ and an effective mass $m$, the wave function decays as $e^{-\kappa x}$ and the probability of transfer as its square. With $N$ sites per area and an attempt rate $\nu$,

$$j_0=eN\nu\,e^{-2\kappa d_i}\,e^{-\Lambda/4k_BT},\qquad \kappa=\frac{\sqrt{2m\varphi}}{\hbar}.$$

The kinetic quantities $N$, $\nu$, $\varphi$, $m$ and $\Lambda$, which are poorly known, enter only through $j_0$ in this approximation. They then affect $t_0$ and $\tau$ but not the slope. The slope becomes

$$\left|\frac{dV_{\rm imp}}{d\ln t}\right|=\frac{2k_BT}{e}(1+r),\qquad t_0\ll t\ll\tau .$$

**Q.** I should like to see numbers.

**A.** Take rough values in the regime of a hafnium-zirconium oxide capacitor at 300 K: $d_f=10$ nm, $\varepsilon_f=30$, $P=16$ µC/cm² and a coercive field of 1.0 MV/cm. For the layer take $d_i=1.2$ nm and $\varepsilon_i=40$. Then $S=40+30\times0.12=43.6$ and $r=0.09$. The initial layer field $4\pi P/S$ is $1.38\times10^4$ statV/cm, or 4.14 MV/cm. The layer drops 0.497 V, and the film field is $-0.50$ MV/cm, half the coercive field. I assume that this margin is enough to keep $P$ constant during the hold. A coercive field measured in a fast loop does not guarantee it, because a film can switch slowly at lower fields, so a real film would have to be tested for this.

With $k_BT=25.85$ meV,

$$E_0=\frac{2\times25.85\ \text{mV}}{1.2\ \text{nm}}=0.431\ \text{MV/cm},\qquad u_0=\frac{4.145}{0.4309}=9.62 .$$

The slope is $51.7\times1.09=56.4$ mV per factor $e$ in time, or 130 mV per decade.

For the kinetics I choose $\Lambda=3.4$ eV, hence a zero-field barrier of 0.85 eV, with $\varphi=1.8$ eV, $m$ equal to 0.4 free-electron masses, $N=5\times10^{14}$ cm⁻² and $\nu=10^{13}$ s⁻¹. Then $\kappa=4.35$ nm⁻¹, the tunnelling factor is $2.9\times10^{-5}$, and $j_0=1.24\times10^{-10}$ A/cm². The initial current $j_0e^{u_0}$ is $1.87\times10^{-6}$ A/cm². The charge scale is $E_0/a=P/u_0=1.66$ µC/cm², so

$$t_0=\frac{1.663\times10^{-6}}{1.866\times10^{-6}}\ \text{s}=0.89\ \text{s},\qquad \tau=\frac{1.663\times10^{-6}}{2\times1.239\times10^{-10}}\ \text{s}=6.7\times10^3\ \text{s}.$$

The ratio $\tau/t_0$ is nearly four decades. At $t_0$ the local slope is only half the ideal one, and it lies within 10% of the ideal over about 2.8 decades. The final shift is $-0.542$ V.

**Q.** You dropped a factor $e^{-U^2/4\Lambda k_BT}$. Is it close to one?

**A.** No. At the start its exponent is $-0.70$, which halves the current. The local slope of $\ln j$ against $U$ changes less, by the relative amount $-U/\Lambda$, about 15% at the start. The field also changes the tunnelling barrier, and here the two held states differ. The electron tunnels at an energy near the electrode's Fermi level, and the barrier height at the electrode stays $\varphi$. If $P<0$ is held, electrons leave the electrode and the barrier falls linearly by $U$ towards the boundary, with $U$ taken as a magnitude. The tunnelling exponent is then $-2\kappa d_i\int_0^1\sqrt{1-Uy/\varphi}\,dy$, and the initial field raises it by 0.76. In the initial current the two corrections nearly cancel, through the choice of parameters. If $P>0$ is held, the barrier rises by $U$ instead, the exponent falls by 0.69, and the two corrections add.

For a fuller estimate I took the case $P<0$, with all quantities as magnitudes, and replaced the current by

$$j=j_0\,g(U)\left[1-x-x\,\frac{1-\theta}{\theta}\,e^{-U/k_BT}\right],\qquad x=\frac{\sigma}{eN},\quad \theta=\frac{P}{eN}=0.20 .$$

The bracket accounts for the finite number of sites, with their level placed so that balance is still reached at $\sigma=P$. The factor $g$, equal to one at $U=0$, contains the tunnelling correction and the thermal average

$$\int f(\epsilon)\exp\left[-\frac{(\Lambda-U-\epsilon)^2}{4\Lambda k_BT}\right]d\epsilon$$

over electrode states at height $\epsilon$ above the Fermi level. Here $f(\epsilon)=1/(1+e^{\epsilon/k_BT})$ is the probability that such a state is filled. I summed the integral on a grid from $-3$ to 3 eV and integrated $d\sigma/dt=j$ numerically with step control. The shifts in volts are listed below. The last column is for $P<0$, with its sign reversed for comparison:

| Time (s) | Logarithm | With reverse current | Fuller rate |
|---:|---:|---:|---:|
| 1 | −0.042 | −0.042 | −0.045 |
| 10 | −0.141 | −0.141 | −0.147 |
| 100 | −0.267 | −0.267 | −0.273 |
| 1000 | −0.396 | −0.396 | −0.398 |
| 10000 | −0.526 | −0.516 | −0.513 |

From 100 s to 1000 s the fuller rate gives 125 mV, against 129 mV with the simple reverse current. With the barrier that applies to $P>0$ it gives 147 mV, and the shift starts later: it is $-0.083$ V at 10 s and $-0.364$ V at 1000 s. An ohmic current with the same initial value and the same feedback would give $-0.373$ V at 10 s and would already have reached $-0.542$ V at 100 s.

**Q.** You said that the charge must be frozen while the loop is read. Is it?

**A.** That depends strongly on the reading time. After 1000 s, $\sigma$ is 73% of $P$. When the film is switched to $-P$, this charge no longer compensates the bound charge but adds to it. With a read voltage of $-2.5$ V, the layer field is $-8.9$ MV/cm and the film field $-1.43$ MV/cm. The simple sinh current then removes a charge $E_0/a$ in a time of the order of

$$\frac{E_0}{a|j|}=1.5\times10^{-5}\ \text{s}.$$

A 100 ns pulse changes the shift by $56.4\ln(1+10^{-7}/1.47\times10^{-5})\approx0.4$ mV. If the same state and voltage lasted 1 ms, the same formula would give about 0.24 V, and much of the imprint would be erased by its own measurement. These figures are rough, because the layer voltage is now about 1.1 V and the small-$U$ form of the rate is strained. With the fuller rate the loss in 1 ms is about 0.1 V after a hold with $P>0$, still more than a quarter of the imprint. After a hold with $P<0$ and a read voltage of the opposite sign it is only about 0.02 V.

**Q.** The field of 8.9 MV/cm worries me more than the time.

**A.** It should. As a rough bulk breakdown field I assume 6 MV/cm, and the hold starts at 69% of that value, while the read pulse exceeds it. Even this is generous. Breakdown fields tend to fall as the permittivity rises, and for a permittivity of 40 a bulk value near 3 MV/cm is more likely. The hold itself would then start above the bulk limit. A layer of 1.2 nm may withstand more than the bulk, but the model does not show that it does. If the layer conducts strongly during the pulse, the loop no longer reports the charge stored during the hold. This is the weakest point of the example.

**Q.** What does the charge do to retention of the opposite state?

**A.** It harms it. With the electrodes shorted and the film at $-P$, the depolarizing field is proportional to $P+\sigma$. After the 1000 s hold it is initially $0.497\times1.73\approx0.86$ MV/cm, against 0.50 MV/cm without injected charge. That is close to the coercive field of 1.0 MV/cm, so a freshly written opposite state may partly switch back before the boundary charge readjusts. In the model the readjustment brings the film field down to between 0.5 and 0.7 MV/cm within a second, depending on the form of the rate. The layer field in this state starts at 7.2 MV/cm, above the assumed breakdown field even with no voltage applied, so the readjustment may be faster than the model gives.

**Q.** Two more leaks in the argument: current through the film, and the graininess of the charge.

**A.** Let the film have resistivity $\rho$. Its field drives positive charge towards the boundary at the rate $|E_f|/\rho=E_id_i/(\rho d_f)$. By itself this makes $E_i$ decay with the time constant $\rho d_f/(ad_i)$. In the example this equals $\tau$ for $\rho=2\times10^{14}$ Ω cm. The resistivity must lie well above that value if the late part of the curve is to be governed by injection. This is a strict demand: it means a film current below $2.5\times10^{-9}$ A/cm² at 0.5 MV/cm, and a real film would have to be tested for it. With $\rho=10^{12}$ Ω cm the shift is already $-0.52$ V at 100 s and the logarithm is lost.

As for graininess, at full compensation the charges are 1.0 nm apart. Two of them at distance $R$, with their images in the electrode, have the interaction energy

$$\frac{e^2}{\varepsilon_i}\left(\frac1R-\frac1{\sqrt{R^2+4d_i^2}}\right)=22\ \text{meV},$$

if $\varepsilon_i$ is used on both sides of the boundary. This is close to $k_BT$, so the uniform-field description is only approximate. It is not better earlier, when the charges are farther apart: the feedback is then carried by a few close neighbours, and most free sites feel less than the average. The graininess therefore weakens the feedback and makes the slope larger, by an estimated 5 to 20% for the site density used here, depending on how the sites are arranged.

**Q.** What happens in a hot device?

**A.** At 85 °C, with $P$, the permittivities and the barriers held fixed, the slope rises in proportion to $T$, from 130 to 155 mV per decade. The current $j_0$ rises about 200-fold. As a result $t_0$ falls to 0.024 s and $\tau$ to 38 s. The final shift is unchanged, because it is fixed by electrostatics, but it is reached within minutes. A short test at high temperature can therefore lie beyond the logarithmic window, and extending its curve as a logarithm would then be wrong.

**Q.** How close is all this to a real capacitor?

**A.** The film thickness, polarization and coercive field are of typical size for hafnium-zirconium oxide, and a shift of some tenths of a volt is a plausible size for imprint in such films. The layer's properties and the kinetic constants are much less certain. In particular $t_0$ and $\tau$ depend exponentially on them and should be read as an illustration. A real device can have two imperfect interfaces, and its polarization may be partly compensated before the hold begins. The second point is easily sized. If half of $P$ is already compensated, $u_0$ is halved to 4.8. The ideal slope stays the same, but the further shift is limited to 0.27 V, and $t_0=2\tau e^{-u_0}$ rises to about 110 s. The window then spans less than two decades. The local slope reaches at most 93% of the ideal one and stays within 10% of it for less than one decade.

**Q.** Then a measured slope far from 130 mV per decade would refute you?

**A.** It would refute this combination of mechanism and parameters. The result $2k_BT(1+r)/e$ assumes that one elementary charge crosses the whole layer in one step and that the field lowers the forward barrier by half the work $U$. If the charge crosses in several shorter hops, $E_0$ is larger. For $n$ equal hops in a uniform field, each hop gains $U/n$, the scale becomes $E_0=2nk_BT/(ed_i)$, and the slope is $n$ times larger, provided that little charge is stored on the way and that $u_0/n$ is still large. The second condition is severe: the window shrinks to $\tau/t_0=e^{u_0/n}/2$, which in the example is about 60 for two hops and 12 for three, so that three hops leave hardly any logarithm. Where a window remains, the general law with $E_0$ left open survives the change. It fails if the current is not exponential in the layer field, if the injected charge does not reduce that field, or if the hold lasts beyond $\tau$.

Numerical values quoted here were computed with a short program.
